# Harrison's d-state coupling laws and the strain shift of a d band: test program

```python
"""Harrison scalings of d-state couplings and the strain shift of a d band.

Results under test (Hartree atomic units):
  V_dd(sigma, pi, delta) = (-45, 30, -15/2) r_d^3 / (pi d^5)
  V_ad proportional to r_d^(3/2) / d^(7/2) if the sp orbital scales with d
  d-band centre minus Fermi level proportional to d^-5 at fixed filling
Symbols: d = bond length, A = amplitude of the d tail A/r^3,
r_d = d-state radius defined by A^2 = 3 r_d^3/pi, zeta = 1s exponent.
The metal atom is a square well with a d state exactly at zero energy.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq, root
from scipy.special import spherical_jn, expit

HARTREE_MEV = physical_constants["Hartree energy in eV"][0] * 1000.0

# ---------- square well with a zero-energy d state ----------
q = brentq(lambda x: spherical_jn(1, x), 4.0, 5.0)
# logarithmic derivative must match that of the tail r^-3
log_derivative = q * spherical_jn(2, q, derivative=True) / spherical_jn(2, q)
assert abs(log_derivative + 3.0) < 1e-9


def make_well(r_d):
    """Radius, depth, inner amplitude and tail amplitude for a given r_d."""
    radius = (5.0 * r_d**3 / (2.0 * np.pi)) ** (1.0 / 3.0)
    inner = quad(lambda r: (spherical_jn(2, q * r / radius) * r)**2,
                 0, radius)[0]
    tail_unit = spherical_jn(2, q) * radius**3
    outer = quad(lambda r: tail_unit**2 / r**4, radius, np.inf)[0]
    norm = 1.0 / np.sqrt(inner + outer)
    return radius, 0.5 * (q / radius)**2, norm, norm * tail_unit


# angular functions of u = cos(theta), normalized on -1 < u < 1
ANGULAR = {
    "s": lambda u: np.sqrt(0.5) + 0 * u,
    "p": lambda u: np.sqrt(1.5) * u,
    0: lambda u: np.sqrt(2.5) * 0.5 * (3 * u**2 - 1),
    1: lambda u: np.sqrt(15 / 4) * u * np.sqrt(1 - u**2),
    2: lambda u: np.sqrt(15 / 16) * (1 - u**2),
}
NODES, WEIGHTS = np.polynomial.legendre.leggauss(60)


def coupling(well, distance, m, radial, angular):
    """Quadrature of <d,m| v |other orbital centred at +distance on z>."""
    radius, depth, norm, _ = well
    r = 0.5 * radius * (NODES[:, None] + 1)
    u = NODES[None, :]
    weight = 0.5 * radius * WEIGHTS[:, None] * WEIGHTS[None, :] * r**2
    z = r * u - distance
    rho = np.sqrt(r**2 * (1 - u**2) + z**2)
    d_state = norm * spherical_jn(2, q * r / radius) * ANGULAR[m](u)
    other = radial(rho) * ANGULAR[angular](z / rho)
    return np.sum(weight * (-depth) * d_state * other)


r_d, bond, filling = 1.8, 5.2, 0.9
well = make_well(r_d)
radius, depth, norm, A = well
assert abs(A**2 / (3 * r_d**3 / np.pi) - 1) < 1e-8
assert bond > 2 * radius

# Green identity: matrix element of v with r^2 Y_2m
green = quad(lambda r: -depth * norm * spherical_jn(2, q * r / radius) * r**4,
             0, radius)[0]
assert abs(green / (-2.5 * A) - 1) < 1e-8

# hybridization with a plane wave at small wave number
k_small = 0.02 / radius
hybrid = -4 * np.pi * quad(
    lambda r: -depth * norm * spherical_jn(2, q * r / radius)
    * spherical_jn(2, k_small * r) * r**2, 0, radius, epsabs=1e-15)[0]
hybrid_formula = k_small**2 * np.sqrt(4 * np.pi * r_d**3 / 3)
assert abs(hybrid / hybrid_formula - 1) < 1e-3  # finite wave number

# ---------- d-d couplings ----------
ETA = np.array([-45.0, 30.0, -7.5]) / np.pi


def dd_quadrature(some_well, distance):
    tail = some_well[3]
    return np.array([coupling(some_well, distance, m,
                              lambda x: tail / x**3, m) for m in range(3)])


v_quad = dd_quadrature(well, bond)
v_dd = ETA * r_d**3 / bond**5
assert np.allclose(v_quad, v_dd, rtol=1e-7, atol=0)
v_far = dd_quadrature(well, 1.2 * bond)
slope_dd = np.log(v_far[0] / v_quad[0]) / np.log(1.2)
wide_well = make_well(1.1 * r_d)
slope_rd = np.log(dd_quadrature(wide_well, bond)[0] / v_quad[0]) / np.log(1.1)
assert abs(slope_dd + 5) < 1e-6 and abs(slope_rd - 3) < 1e-6

# ---------- adsorbate-d couplings ----------
# fixed zero-energy tails of unit amplitude: s tail 1/r, p tail 1/r^2
for distance in (3.5, 6.0):
    s_tail = coupling(well, distance, 0, lambda x: 1 / x, "s")
    p_tail = coupling(well, distance, 0, lambda x: 1 / x**2, "p")
    assert abs(s_tail / (-np.sqrt(5) / 2 * A / distance**3) - 1) < 1e-7
    assert abs(p_tail / (7.5 * np.sqrt(0.6) * A / distance**4) - 1) < 1e-7


def slater_coupling(some_well, distance, zeta):
    return coupling(some_well, distance, 0,
                    lambda x: 2 * zeta**1.5 * np.exp(-zeta * x), "s")


def slope_ad(distance, scaled):
    step = 1.001
    zetas = [xi / distance, xi / distance]
    if scaled:
        zetas = [xi / (distance * step), xi * step / distance]
    far = slater_coupling(well, distance * step, zetas[0])
    near = slater_coupling(well, distance / step, zetas[1])
    return np.log(far / near) / (2 * np.log(step))


ads_distance, zeta_ads = 3.5, 1.0
xi = zeta_ads * ads_distance
eta_ad = (-np.sqrt(5) / 3 * (xi**2 + xi) * xi**1.5 * np.exp(-xi)
          * np.sqrt(3 / np.pi))
v_ad = slater_coupling(well, ads_distance, zeta_ads)
v_ad_leading = eta_ad * r_d**1.5 / ads_distance**3.5
far_distance = 100 * radius
v_ad_far = slater_coupling(well, far_distance, xi / far_distance)
far_formula = eta_ad * r_d**1.5 / far_distance**3.5
assert abs(v_ad_far / far_formula - 1) < 0.01  # higher orders in size/distance
slope_far = slope_ad(far_distance, True)
assert abs(slope_far + 3.5) < 0.01
v_ad_wide = slater_coupling(wide_well, far_distance, xi / far_distance)
slope_ad_rd = np.log(v_ad_wide / v_ad_far) / np.log(1.1)
assert abs(slope_ad_rd - 1.5) < 0.01
slope_scaled = slope_ad(ads_distance, True)
slope_fixed = slope_ad(ads_distance, False)

# ---------- tight-binding fcc(111) slab of d orbitals ----------
# d orbitals as traceless symmetric tensors, ordered m = 0, 1, 1, 2, 2
TENSORS = np.zeros((5, 3, 3))
TENSORS[0] = np.diag([-1, -1, 2]) / np.sqrt(6)
for index, (i, j) in zip((1, 2, 3), ((0, 2), (1, 2), (0, 1))):
    TENSORS[index, i, j] = TENSORS[index, j, i] = 1 / np.sqrt(2)
TENSORS[4] = np.diag([1, -1, 0]) / np.sqrt(2)


def hop(vector):
    """5x5 coupling matrix for a bond vector, from the d^-5 law."""
    length = np.linalg.norm(vector)
    frame = np.linalg.qr(np.column_stack([vector / length, np.eye(3)]))[0]
    frame = frame[:, [1, 2, 0]]
    rotated = np.einsum("ia,mab,jb->mij", frame, TENSORS, frame)
    overlap = np.einsum("aij,mij->am", TENSORS, rotated)
    v = ETA * r_d**3 / length**5
    return overlap @ np.diag(v[[0, 1, 1, 2, 2]]) @ overlap.T


A1 = bond * np.array([1.0, 0.0, 0.0])
A2 = bond * np.array([0.5, np.sqrt(3) / 2, 0.0])
UP = (A1 + A2) / 3 + np.array([0, 0, bond * np.sqrt(2 / 3)])
PLANE_CELLS = [(1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)]
UP_CELLS = [(0, 0), (-1, 0), (0, -1)]


def bonds(e_plane, e_normal):
    stretch = 1 + np.array([e_plane, e_plane, e_normal])
    plane = [(a * A1 + b * A2) * stretch for a, b in PLANE_CELLS]
    up = [(UP + a * A1 + b * A2) * stretch for a, b in UP_CELLS]
    return plane, up


def surface_moment(e_plane, e_normal):
    plane, up = bonds(e_plane, e_normal)
    return sum(np.sum(hop(v)**2) for v in plane + up) / 5


LAYERS, MESH, SMEARING = 5, 16, 0.002
K_POINTS = [((i + 0.5) / MESH, (j + 0.5) / MESH)
            for i in range(MESH // 2) for j in range(MESH)]


def neutral_centres(e_plane, e_normal, start):
    """Layer d-band centres relative to E_F that keep every layer neutral."""
    plane, up = bonds(e_plane, e_normal)
    plane_hops, up_hops = [hop(v) for v in plane], [hop(v) for v in up]
    h = np.zeros((len(K_POINTS), 5 * LAYERS, 5 * LAYERS), complex)
    for n, (k1, k2) in enumerate(K_POINTS):
        in_plane = sum(t * np.exp(2j * np.pi * (k1 * a + k2 * b))
                       for t, (a, b) in zip(plane_hops, PLANE_CELLS))
        upward = sum(t * np.exp(2j * np.pi * (k1 * a + k2 * b))
                     for t, (a, b) in zip(up_hops, UP_CELLS))
        for layer in range(LAYERS):
            s = slice(5 * layer, 5 * layer + 5)
            h[n, s, s] = in_plane
            if layer + 1 < LAYERS:
                t = slice(5 * layer + 5, 5 * layer + 10)
                h[n, s, t] = upward
                h[n, t, s] = upward.conj().T

    def excess(levels):
        onsite = np.repeat(np.asarray(levels)[[0, 1, 2, 1, 0]], 5)
        energy, vectors = np.linalg.eigh(h + np.diag(onsite))
        occupation = expit(-energy / SMEARING)
        density = np.einsum("kin,kn->i", np.abs(vectors)**2, occupation)
        per_layer = density.reshape(LAYERS, 5).sum(axis=1)
        return per_layer[:3] / (5 * len(K_POINTS)) - filling

    solution = root(excess, start, method="hybr")
    assert np.max(np.abs(excess(solution.x))) < 1e-7
    return solution.x


# second moments: explicit neighbour sums against the closed expressions
shell = v_dd[0]**2 + 2 * v_dd[1]**2 + 2 * v_dd[2]**2
moment_surface = surface_moment(0, 0)
assert abs(moment_surface / (9 / 5 * shell) - 1) < 1e-10
small = 1e-4
moment_slope = (np.log(surface_moment(small, -small))
                - np.log(surface_moment(-small, small))) / (2 * small)
assert abs(moment_slope / 2 + 25 / 9) < 1e-4
width_bulk = np.sqrt(12 * 12 / 5 * shell)
width_surface = np.sqrt(12 * moment_surface)
centre_bulk = (0.5 - filling) * width_bulk
centre_surface = (0.5 - filling) * width_surface

e = 0.01
base = neutral_centres(0, 0, [centre_surface, centre_bulk, centre_bulk])
iso = (neutral_centres(e, e, base) - neutral_centres(-e, -e, base)) / 2
biaxial = (neutral_centres(e, -e, base) - neutral_centres(-e, e, base)) / 2
iso_law = -5 * e * base[0]
biaxial_law = -25 / 9 * e * base[0]
# the fixed Fermi smearing does not scale with the band: few-percent tolerance
assert abs(iso[0] / iso_law - 1) < 0.05
assert 0 < biaxial[0] < iso[0]
# the rectangular band is a rough model of the true band shape
assert abs(centre_surface / base[0] - 1) < 0.4


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("d-state radius r_d", r_d, "bohr", 2)
show("metal bond length d", bond, "bohr", 2)
show("d filling f", filling, "", 2)
show("square-well radius", radius, "bohr", 4)
show("square-well depth", depth, "hartree", 4)
show("tail amplitude A", A, "bohr^(3/2)", 4)
show("Green matrix element over A", green / A, "", 6)
show("plane-wave hybridization, quadrature/formula", hybrid / hybrid_formula, "", 6)
for name, number, direct in zip(("sigma", "pi", "delta"), v_dd, v_quad):
    show(f"V_dd {name}, formula", number, "hartree", 6)
    show(f"V_dd {name}, quadrature", direct, "hartree", 6)
show("power of d in V_dd", slope_dd, "", 4)
show("power of r_d in V_dd", slope_rd, "", 4)
show("adsorbate distance", ads_distance, "bohr", 2)
show("adsorbate 1s exponent", zeta_ads, "1/bohr", 2)
show("coefficient eta of V_ad", eta_ad, "", 4)
show("V_ad, quadrature", v_ad, "hartree")
show("V_ad, leading order", v_ad_leading, "hartree")
show("large test distance", far_distance, "bohr", 1)
show("power of d in V_ad, scaled orbital, large distance", slope_far, "", 4)
show("power of r_d in V_ad, large distance", slope_ad_rd, "", 4)
show("power of d in V_ad, scaled orbital, 3.5 bohr", slope_scaled, "", 3)
show("power of d in V_ad, fixed orbital, 3.5 bohr", slope_fixed, "", 3)
show("rectangular bulk band width", width_bulk, "hartree")
show("rectangular bulk centre minus E_F", centre_bulk, "hartree")
show("bulk shift per +1% isotropic, rectangular", -5 * e * centre_bulk, "hartree")
show("same bulk shift", -5 * e * centre_bulk * HARTREE_MEV, "meV", 1)
show("rectangular surface band width", width_surface, "hartree")
show("rectangular surface centre minus E_F", centre_surface, "hartree")
show("slab surface centre minus E_F", base[0], "hartree")
show("slab middle-layer centre minus E_F", base[2], "hartree")
show("slab surface shift per +1% isotropic", iso[0], "hartree")
show("d^-5 law for that shift", iso_law, "hartree")
show("same slab isotropic shift", iso[0] * HARTREE_MEV, "meV", 1)
show("log-derivative of surface rms width, biaxial", moment_slope / 2, "", 4)
show("slab surface shift per +1% biaxial", biaxial[0], "hartree")
show("second-moment estimate of that shift", biaxial_law, "hartree")
show("same slab biaxial shift", biaxial[0] * HARTREE_MEV, "meV", 1)
show("Fermi smearing in slab", SMEARING, "hartree", 4)
print(f"slab layers: {LAYERS}, surface k mesh: {MESH} x {MESH}")
print("finished without a failed check")
```

Output:

```
d-state radius r_d: 1.80 bohr
metal bond length d: 5.20 bohr
d filling f: 0.90
square-well radius: 1.6680 bohr
square-well depth: 3.6284 hartree
tail amplitude A: 2.3599 bohr^(3/2)
Green matrix element over A: -2.500000
plane-wave hybridization, quadrature/formula: 0.999980
V_dd sigma, formula: -0.021972 hartree
V_dd sigma, quadrature: -0.021972 hartree
V_dd pi, formula: 0.014648 hartree
V_dd pi, quadrature: 0.014648 hartree
V_dd delta, formula: -0.003662 hartree
V_dd delta, quadrature: -0.003662 hartree
power of d in V_dd: -5.0000
power of r_d in V_dd: 3.0000
adsorbate distance: 3.50 bohr
adsorbate 1s exponent: 1.00 1/bohr
coefficient eta of V_ad: -2.2683
V_ad, quadrature: -0.06840 hartree
V_ad, leading order: -0.06829 hartree
large test distance: 166.8 bohr
power of d in V_ad, scaled orbital, large distance: -3.5000
power of r_d in V_ad, large distance: 1.5000
power of d in V_ad, scaled orbital, 3.5 bohr: -3.486
power of d in V_ad, fixed orbital, 3.5 bohr: -3.513
rectangular bulk band width: 0.16442 hartree
rectangular bulk centre minus E_F: -0.06577 hartree
bulk shift per +1% isotropic, rectangular: 0.00329 hartree
same bulk shift: 89.5 meV
rectangular surface band width: 0.14239 hartree
rectangular surface centre minus E_F: -0.05696 hartree
slab surface centre minus E_F: -0.05153 hartree
slab middle-layer centre minus E_F: -0.06138 hartree
slab surface shift per +1% isotropic: 0.00257 hartree
d^-5 law for that shift: 0.00258 hartree
same slab isotropic shift: 70.0 meV
log-derivative of surface rms width, biaxial: -2.7778
slab surface shift per +1% biaxial: 0.00140 hartree
second-moment estimate of that shift: 0.00143 hartree
same slab biaxial shift: 38.2 meV
Fermi smearing in slab: 0.0020 hartree
slab layers: 5, surface k mesh: 16 x 16
finished without a failed check
```
